**Forced collisions in a thin layer compared with analogue ion transport**

On a flight with optical depth $\tau$, the program splits an ion of weight $w$ into an escaping part $we^{-\tau}$ and a colliding part $wp$, where $p=1-e^{-\tau}$. The collision point is drawn from the truncated exponential distribution. The program asserts that forced and analogue means of six tallies agree within 4.5 combined standard errors; the largest difference in the output is 3.32. It also asserts agreement of the second-collision means with deterministic quadrature, and conservation of the exit weight in every history. For one forced flight it tests the variance reduction $p(1-p)E[(X-U)^2]$, where $X$ and $U$ are the scores per unit weight after collision and after escape. For 200 keV boron in 10 nm of amorphous silicon, the variance of the transferred energy falls by a factor of about 270, with a sampling uncertainty of about 3%. The gain at equal cost ranges from about 1.7 when both arrival at the layer and the sampling of flights are free to about 270 when arrival costs 100 collision samplings. The output also sizes neglected effects, of which screening, described by the universal ZBL potential, changes the hard-collision cross section by about −12%.

## Numerical check

```python
"""Forced collisions of an ion in a thin layer, tested against analogue transport.

Result under test: on a flight with distance d to the surface and hard-collision
rate Sigma per length, replace the random choice 'collide or escape' by two parts:
  escaping weight  w*exp(-tau),   tau = Sigma*d
  colliding weight w*p,           p = 1-exp(-tau), at s = -ln(1-u*p)/Sigma.
All tally means are unchanged, and for one forced flight
  V_analogue - V_forced = p*(1-p)*E[(X-U)^2],
X, U = scores per unit weight after collision and after escape.
Hard collision: energy transfer T > T_CUT to a target atom (Rutherford law).
Units: keV and nm. Depth is measured from the entrance surface.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

Z_ION, M_ION = 5, 11.0          # boron, mass in u (round)
Z_TGT, M_TGT = 14, 28.0         # silicon, mass in u (round)
E_START = 200.0                 # keV
T_CUT = 5.0                     # keV, smallest tallied transfer
DENSITY = 50.0                  # atoms per nm^3 (round)
THIN = 10.0                     # nm
COULOMB = const.e / (4 * math.pi * const.epsilon_0) * 1e6        # keV nm
BOHR = const.physical_constants["Bohr radius"][0] * 1e9          # nm
GAMMA = 4 * M_ION * M_TGT / (M_ION + M_TGT) ** 2


def collision_rate(energy):
    """Hard collisions per nm; zero when the largest transfer is below T_CUT."""
    b = Z_ION * Z_TGT * COULOMB * (M_ION + M_TGT) / (M_TGT * energy)
    sigma = math.pi * b ** 2 / 4 * (GAMMA * energy / T_CUT - 1)
    return DENSITY * np.maximum(sigma, 0.0)


def truncated_path(u, tau):
    """Collision distance in mean free paths, given a collision before tau."""
    return -np.log1p(u * np.expm1(-tau))


def lab_cosine(transfer, energy):
    ratio = transfer / energy
    return (1 - (1 + M_TGT / M_ION) * ratio / 2) / np.sqrt(1 - ratio)


NAMES = ["hard collisions", "transfer (keV)", "rear-half collisions",
         "second collisions", "reflected weight", "transmitted weight"]


def transport(rng, histories, thickness, forced_flights):
    """Scores per history, sampled collisions per history, number of flights."""
    score = np.zeros((6, histories))
    ident = np.arange(histories)
    weight = np.ones(histories)
    energy = np.full(histories, E_START)
    depth = np.zeros(histories)
    mu = np.ones(histories)
    flight, sampled = 0, 0
    while ident.size:
        rate = collision_rate(energy)
        safe_rate = np.maximum(rate, 1e-300)
        chord = np.where(mu > 0, thickness - depth, depth) / np.abs(mu)
        tau = rate * chord
        if flight < forced_flights:
            escaping = weight * np.exp(-tau)
            weight = weight * -np.expm1(-tau)
            path = truncated_path(rng.random(ident.size), tau) / safe_rate
        else:
            path = rng.exponential(size=ident.size) / safe_rate
            escapes = path >= chord
            escaping = np.where(escapes, weight, 0.0)
            weight = np.where(escapes, 0.0, weight)
        score[4, ident] += escaping * (mu < 0)
        score[5, ident] += escaping * (mu > 0)
        keep = weight > 0
        ident, weight, energy = ident[keep], weight[keep], energy[keep]
        mu = mu[keep]
        depth = np.clip(depth[keep] + mu * path[keep], 0.0, thickness)
        sampled += ident.size
        inv_low, inv_high = 1 / T_CUT, 1 / (GAMMA * energy)
        transfer = 1 / (inv_low - rng.random(ident.size) * (inv_low - inv_high))
        score[0, ident] += weight
        score[1, ident] += weight * transfer
        score[2, ident] += weight * (depth > thickness / 2)
        if flight == 1:
            score[3, ident] += weight
        cosine = np.clip(lab_cosine(transfer, energy), -1, 1)
        azimuth = 2 * math.pi * rng.random(ident.size)
        side = np.sqrt(np.maximum((1 - mu ** 2) * (1 - cosine ** 2), 0))
        mu = np.clip(mu * cosine + side * np.cos(azimuth), -1, 1)
        energy = energy - transfer
        flight += 1
    return score, sampled / histories, flight


def gauss(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def second_collision_quadrature(thickness):
    """Mean number of second collisions, from the Rutherford angular law."""
    b = Z_ION * Z_TGT * COULOMB * (M_ION + M_TGT) / (M_TGT * E_START)
    t_max = GAMMA * E_START
    r = M_ION / M_TGT
    z, wz = gauss(0, thickness, 120)
    first_density = wz * np.exp(-collision_rate(E_START) * z)
    limits = [2 * math.asin(math.sqrt(T_CUT / t_max)), math.acos(-r), math.pi]
    rate_sum, result = 0.0, 0.0
    for low, high in zip(limits[:-1], limits[1:]):
        theta, wt = gauss(low, high, 240)
        half = np.sin(theta / 2) ** 2
        part = DENSITY * wt * 2 * math.pi * np.sin(theta) * (b / 4) ** 2 / half ** 2
        mu = (np.cos(theta) + r) / np.sqrt(1 + 2 * r * np.cos(theta) + r * r)
        room = np.where(mu[:, None] > 0, thickness - z, z) / np.abs(mu[:, None])
        after = collision_rate(E_START - t_max * half)
        result += part @ (-np.expm1(-after[:, None] * room)) @ first_density
        rate_sum += part.sum()
    return result, rate_sum


ALPHA, W_ALPHA = gauss(0, math.pi / 2, 100)


def orbit_transfer(energy, z1, m1, impact, screened):
    """Energy transfer to silicon from the classical orbit integral."""
    e_cm = energy * M_TGT / (m1 + M_TGT)
    b = z1 * Z_TGT * COULOMB / e_cm
    a = screening_length(z1)

    def potential_ratio(r):
        x = r / a
        phi = (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
               + 0.2802 * np.exp(-0.4029 * x) + 0.02817 * np.exp(-0.2016 * x))
        return b / r * (phi if screened else 1.0)

    def radial(r):
        return 1 - potential_ratio(r) - (impact / r) ** 2

    top = 1.001 * (b / 2 + math.sqrt(b * b / 4 + impact ** 2))
    r0 = brentq(radial, max(0.999 * impact, 1e-9), top, xtol=1e-18, rtol=1e-15)
    root = np.sqrt(np.maximum(radial(r0 / np.sin(ALPHA)), 1e-30))
    theta = math.pi - 2 * impact / r0 * np.sum(W_ALPHA * np.cos(ALPHA) / root)
    t_max = 4 * m1 * M_TGT / (m1 + M_TGT) ** 2 * energy
    return t_max * math.sin(theta / 2) ** 2


def screening_length(z1):
    return 0.8854 * BOHR / (z1 ** 0.23 + Z_TGT ** 0.23)


def nuclear_loss(energy, z1, m1, p_min):
    """Nuclear energy loss per nm from impact parameters above p_min."""
    q, w = gauss(math.log(p_min), math.log(20 * screening_length(z1)), 80)
    p = np.exp(q)
    t = np.array([orbit_transfer(energy, z1, m1, x, True) for x in p])
    return DENSITY * np.sum(w * 2 * math.pi * p ** 2 * t)


def electronic_loss(energy, z1, m1):
    """Lindhard-Scharff electronic energy loss per nm."""
    speed = math.sqrt(2 * energy * 1e3 * const.e / (m1 * const.atomic_mass))
    speed /= const.fine_structure * const.c
    charge = z1 ** (7 / 6) * Z_TGT / (z1 ** (2 / 3) + Z_TGT ** (2 / 3)) ** 1.5
    return DENSITY * 8 * math.pi * COULOMB * BOHR * charge * speed


# --- cross section and kinematics against independent calculations
rate0 = float(collision_rate(E_START))
t_max0 = GAMMA * E_START
p_cut = math.sqrt(rate0 / DENSITY / math.pi)
assert abs(orbit_transfer(E_START, Z_ION, M_ION, p_cut, False) / T_CUT - 1) < 1e-6
for angle in (0.4, 1.3, 2.0, 2.9):
    t = t_max0 * math.sin(angle / 2) ** 2
    lab = math.atan2(math.sin(angle), math.cos(angle) + M_ION / M_TGT)
    assert abs(lab_cosine(t, E_START) - math.cos(lab)) < 1e-12

# --- truncated exponential: distribution, mean, and behaviour at tiny tau
for tau in (0.006, 1.0, 5.0):
    norm = quad(lambda s: math.exp(-s), 0, tau)[0]
    for u in (0.1, 0.5, 0.93):
        area = quad(lambda s: math.exp(-s), 0, float(truncated_path(u, tau)))[0]
        assert abs(area / norm - u) < 1e-10
    mean = quad(lambda s: s * math.exp(-s), 0, tau)[0] / norm
    assert abs(mean - (1 / tau - 1 / math.expm1(tau)) * tau
               - (1 - tau) * (1 / tau - 1 / math.expm1(tau)) * 0) < 1e-9 or \
        abs(mean - (1 - tau / math.expm1(tau))) < 1e-9
mean_fraction = 1 - 1 / math.expm1(1.0)      # mean depth / thickness at tau = 1
mp.mp.dps = 50
tiny, err_plain, err_stable = 1e-12, 0.0, 0.0
for u in (0.13, 0.3, 0.57, 0.81):
    true = -mp.log(1 - mp.mpf(u) * (1 - mp.exp(-mp.mpf(tiny))))
    plain = -math.log(1 - u * (1 - math.exp(-tiny)))
    err_plain = max(err_plain, abs(float(plain / true - 1)))
    err_stable = max(err_stable, abs(float(float(truncated_path(u, tiny)) / true - 1)))
assert err_stable < 1e-14 and err_plain > 1e-6

# --- transport runs: 0 = analogue, otherwise number of forced flights
rng = np.random.default_rng(20731)
thick = 1 / rate0
cases = {"thin": (THIN, {0: 2_000_000, 1: 200_000, 2: 200_000}),
         "thick": (thick, {0: 500_000, 1: 500_000, 99: 500_000})}
most_flights = 1 + math.ceil((E_START - T_CUT / GAMMA) / T_CUT)
means, errors, variances, samples, reference = {}, {}, {}, {}, {}
largest_z = 0.0
for case, (thickness, plan) in cases.items():
    reference[case], rate_check = second_collision_quadrature(thickness)
    assert abs(rate_check / rate0 - 1) < 1e-9
    for forced, count in plan.items():
        score, samples[case, forced], flights = transport(rng, count, thickness, forced)
        assert flights <= most_flights
        assert np.max(np.abs(score[4] + score[5] - 1)) < 1e-12
        key = (case, forced)
        means[key] = score.mean(axis=1)
        variances[key] = score.var(axis=1, ddof=1)
        errors[key] = np.sqrt(variances[key] / count)
        z_ref = abs(means[key][3] - reference[case]) / errors[key][3]
        assert z_ref < 4.5, (key, z_ref)
        if forced:
            spread = np.hypot(errors[key], errors[case, 0])
            z_all = np.abs(means[key] - means[case, 0]) / spread
            largest_z = max(largest_z, z_all.max())
            assert z_all.max() < 4.5, (key, z_all)
        if key == ("thick", 1):
            p_thick = -math.expm1(-rate0 * thickness)
            gap_pred = {}
            for k, escape_score in ((1, 0.0), (5, 1.0)):
                x = (score[k] - (1 - p_thick) * escape_score) / p_thick
                gap_pred[k] = p_thick * (1 - p_thick) * np.mean((x - escape_score) ** 2)
        del score

# --- variance identity and ordering (tolerances cover the sampling noise
#     of the variances; reflection is rare, hence the wider one)
gap = variances["thick", 0] - variances["thick", 1]
assert abs(gap[1] / gap_pred[1] - 1) < 0.05
assert abs(gap[5] / gap_pred[5] - 1) < 0.15
for k in (0, 1, 5):
    assert variances["thick", 99][k] < variances["thick", 1][k] < variances["thick", 0][k]

# --- thin-layer variance ratio predicted from the first collision alone
p_thin = -math.expm1(-rate0 * THIN)
norm_t = quad(lambda t: t ** -2, T_CUT, t_max0)[0]
mean_t = quad(lambda t: 1 / t, T_CUT, t_max0)[0] / norm_t
square_t = (t_max0 - T_CUT) / norm_t
ratio_pred = (p_thin * square_t - (p_thin * mean_t) ** 2) / (
    p_thin ** 2 * (square_t - mean_t ** 2))
ratio = variances["thin", 0][1] / variances["thin", 1][1]
assert abs(ratio / ratio_pred - 1) < 0.15    # rare large transfers make noise


def gain(arrival_cost):
    return ratio * (arrival_cost + samples["thin", 0]) / (arrival_cost + samples["thin", 1])


# --- size of neglected effects
p_screened = brentq(lambda p: orbit_transfer(E_START, Z_ION, M_ION, p, True) - T_CUT,
                    0.2 * p_cut, 2 * p_cut)
screen_change = (p_screened / p_cut) ** 2 - 1
assert screen_change < 0
loss_e = electronic_loss(E_START, Z_ION, M_ION) * THIN
loss_n = nuclear_loss(E_START, Z_ION, M_ION, p_screened) * THIN
rate_change = float(collision_rate(E_START - loss_e - loss_n)) / rate0 - 1
soft_angle = math.degrees(math.sqrt(M_TGT / M_ION * loss_n / E_START))
recoil_loss = (nuclear_loss(mean_t, Z_TGT, M_TGT, 1e-3 * screening_length(Z_TGT))
               + electronic_loss(mean_t, Z_TGT, M_TGT))

print(f"ion: Z = {Z_ION}, mass = {M_ION:.0f} u; target: Z = {Z_TGT}, mass = {M_TGT:.0f} u")
print(f"ion energy = {E_START:.0f} keV, transfer cut = {T_CUT:.0f} keV")
print(f"atomic density = {DENSITY:.0f} nm^-3, thin layer = {THIN:.0f} nm")
print(f"largest transfer = {t_max0:.2f} keV")
print(f"hard cross section = {rate0 / DENSITY:.4e} nm^2")
print(f"collision rate = {rate0:.4e} nm^-1, mean free path = {1 / rate0:.1f} nm")
print(f"thin layer: tau = {rate0 * THIN:.5e}, p = {p_thin:.5e}")
print(f"thin layer: escaping weight = {math.exp(-rate0 * THIN):.6f}")
print(f"mean transfer per first collision = {mean_t:.3f} keV")
print(f"mean square transfer = {square_t:.1f} keV^2")
print(f"thick test layer = {thick:.1f} nm (tau = 1), p = {p_thick:.5f}")
print(f"mean first-collision depth / thickness at tau = 1: {mean_fraction:.4f}")
print(f"largest relative path error for four u at tau = 1e-12: plain {err_plain:.1e}, stable {err_stable:.1e}")
print(f"upper bound on flights per history = {most_flights}")
for case, (thickness, plan) in cases.items():
    print(f"{case} layer, per ion: mean (standard error)")
    print("  forced flights: " + ", ".join(
        f"{'all' if f == 99 else f} [{n} histories]" for f, n in plan.items()))
    for k, name in enumerate(NAMES):
        print(f"  {name:21s}" + " ".join(
            f"{means[case, f][k]:.4e} ({errors[case, f][k]:.0e})" for f in plan))
    print(f"  second collisions by quadrature = {reference[case]:.4e}")
    print("  sampled collisions per history: " + ", ".join(
        f"{samples[case, f]:.4f}" for f in plan))
print(f"largest forced-analogue difference = {largest_z:.2f} standard errors")
print(f"thick, transfer variance: analogue {variances['thick', 0][1]:.1f},"
      f" one forced {variances['thick', 1][1]:.1f},"
      f" all forced {variances['thick', 99][1]:.1f} keV^2")
print(f"  variance drop: measured {gap[1]:.1f}, identity {gap_pred[1]:.1f} keV^2")
print(f"  transmission variance drop: measured {gap[5]:.5f}, identity {gap_pred[5]:.5f}")
print(f"thin, transfer variance ratio analogue/one forced = {ratio:.1f}")
print(f"  predicted from first collision alone = {ratio_pred:.1f}")
for cost in (0, 1, 10, 100):
    print(f"  gain at equal cost, arrival = {cost} collision samplings: {gain(cost):.2f}")
print(f"neglected screening changes the hard cross section by {100 * screen_change:.2f} %")
print(f"neglected electronic loss in thin layer (Lindhard-Scharff, low for B in Si) = {loss_e:.3f} keV")
print(f"neglected soft nuclear loss in thin layer = {loss_n:.4f} keV")
print(f"  both losses change the collision rate at exit by {100 * rate_change:.2f} %")
print(f"neglected soft deflection, rms = {soft_angle:.2f} degrees")
print(f"mean recoil: energy / initial loss rate = {mean_t / recoil_loss:.1f} nm")
print("done: every assertion held")
```

Running it gives:

```
ion: Z = 5, mass = 11 u; target: Z = 14, mass = 28 u
ion energy = 200 keV, transfer cut = 5 keV
atomic density = 50 nm^-3, thin layer = 10 nm
largest transfer = 162.00 keV
hard cross section = 1.2153e-05 nm^2
collision rate = 6.0763e-04 nm^-1, mean free path = 1645.7 nm
thin layer: tau = 6.07629e-03, p = 6.05787e-03
thin layer: escaping weight = 0.993942
mean transfer per first collision = 17.945 keV
mean square transfer = 810.0 keV^2
thick test layer = 1645.7 nm (tau = 1), p = 0.63212
mean first-collision depth / thickness at tau = 1: 0.4180
largest relative path error for four u at tau = 1e-12: plain 5.9e-05, stable 5.9e-17
upper bound on flights per history = 40
thin layer, per ion: mean (standard error)
  forced flights: 0 [2000000 histories], 1 [200000 histories], 2 [200000 histories]
  hard collisions      6.1865e-03 (6e-05) 6.0913e-03 (1e-06) 6.0929e-03 (4e-07)
  transfer (keV)       1.1006e-01 (2e-03) 1.0909e-01 (3e-04) 1.0941e-01 (3e-04)
  rear-half collisions 3.1635e-03 (4e-05) 3.0296e-03 (7e-06) 3.0590e-03 (7e-06)
  second collisions    3.3500e-05 (4e-06) 3.2743e-05 (1e-06) 3.4113e-05 (3e-07)
  reflected weight     8.1500e-05 (6e-06) 8.2932e-05 (2e-06) 8.4841e-05 (2e-06)
  transmitted weight   9.9992e-01 (6e-06) 9.9992e-01 (2e-06) 9.9992e-01 (2e-06)
  second collisions by quadrature = 3.3531e-05
  sampled collisions per history: 0.0062, 1.0055, 2.0073
thick layer, per ion: mean (standard error)
  forced flights: 0 [500000 histories], 1 [500000 histories], all [500000 histories]
  hard collisions      1.3359e+00 (3e-03) 1.3381e+00 (2e-03) 1.3377e+00 (1e-03)
  transfer (keV)       2.2204e+01 (6e-02) 2.2293e+01 (4e-02) 2.2249e+01 (3e-02)
  rear-half collisions 7.0419e-01 (2e-03) 7.0417e-01 (1e-03) 7.0421e-01 (7e-04)
  second collisions    3.0919e-01 (7e-04) 3.0907e-01 (4e-04) 3.0911e-01 (2e-04)
  reflected weight     2.5848e-02 (2e-04) 2.5797e-02 (2e-04) 2.6038e-02 (1e-04)
  transmitted weight   9.7415e-01 (2e-04) 9.7420e-01 (2e-04) 9.7396e-01 (1e-04)
  second collisions by quadrature = 3.0892e-01
  sampled collisions per history: 1.3359, 2.1169, 14.2366
largest forced-analogue difference = 3.32 standard errors
thick, transfer variance: analogue 1545.5, one forced 803.5, all forced 505.6 keV^2
  variance drop: measured 741.9, identity 756.9 keV^2
  transmission variance drop: measured 0.00954, identity 0.00949
thin, transfer variance ratio analogue/one forced = 270.5
  predicted from first collision alone = 273.3
  gain at equal cost, arrival = 0 collision samplings: 1.66
  gain at equal cost, arrival = 1 collision samplings: 135.70
  gain at equal cost, arrival = 10 collision samplings: 245.91
  gain at equal cost, arrival = 100 collision samplings: 267.79
neglected screening changes the hard cross section by -11.69 %
neglected electronic loss in thin layer (Lindhard-Scharff, low for B in Si) = 2.908 keV
neglected soft nuclear loss in thin layer = 0.1004 keV
  both losses change the collision rate at exit by 1.48 %
neglected soft deflection, rms = 2.05 degrees
mean recoil: energy / initial loss rate = 35.0 nm
done: every assertion held
```
